# Completion time of a converting sphere: Jander's planar law against spherical diffusion

**The question**

A dense solid sphere of initial radius $R$ reacts with a species supplied at its outer surface. A shell of product grows inward around a shrinking core of reactant. The reacting species must diffuse through the shell to reach the front between product and core.

Use these assumptions except where a part changes them.

- The product fills the same volume as the reactant it replaces, so the outer radius stays at $R$.
- The concentration $c$ of the mobile species is measured from its value at the front. It is $C$ at the outer surface and zero at the front, both constant in time. The front reaction is therefore fast enough to need no concentration difference of its own.
- The diffusivity $D$ is constant. Each unit volume of core consumes an amount $n$ of the mobile species, with $C\ll n$. The shell then stores little compared with what the front consumes, and diffusion through it may be treated as steady at each position of the front, except close to the centre. Part (f) shows that this exception has little effect on the completion time.

Let $r$ be the radius of the front, $s=r/R$, and $\alpha$ the converted fraction of the sphere. Define $K=DC/n$, which has the unit of length squared per time.

## Part (a): the planar law

*Find the growth law of a flat product layer. Then obtain Jander's formula by using this law for the thickness of the shell on the sphere, and find the completion time that it predicts.*

**Answer.** In a flat layer of thickness $y$, steady diffusion makes the concentration linear, so the inward flux is $DC/y$. In time $dt$ the front advances by $dy$ and consumes $n\,dy$ per unit area. Equating supply and consumption gives

$$n\frac{dy}{dt}=\frac{DC}{y},\qquad y\,dy=K\,dt .$$

With $y=0$ at $t=0$, integration gives the parabolic law

$$y^2=2Kt .$$

On the sphere the unconverted fraction is the volume of the core divided by the initial volume:

$$1-\alpha=\frac{r^3}{R^3}=s^3,\qquad y=R-r=R\left[1-(1-\alpha)^{1/3}\right].$$

Inserting this thickness in the planar law gives Jander's formula,

$$\left[1-(1-\alpha)^{1/3}\right]^2=\frac{2Kt}{R^2}.$$

The formula treats the conversion geometry as spherical but the diffusion as planar. At completion $\alpha=1$, or $y=R$, and

$$t_J=\frac{R^2}{2K}.$$

## Part (b): diffusion through a spherical shell

*Find the total inflow through the shell and the equation of motion of the front.*

**Answer.** Let $\rho$ be the distance from the centre, with $r<\rho<R$. In steady diffusion the total inflow $I=4\pi\rho^2D\,dc/d\rho$ is the same through every spherical surface, so

$$\frac{dc}{d\rho}=\frac{I}{4\pi D}\frac{1}{\rho^2}.$$

Integrate from the front, where $c=0$, to the outer surface, where $c=C$:

$$C=\frac{I}{4\pi D}\left(\frac1r-\frac1R\right),\qquad I=4\pi DC\,\frac{rR}{R-r}.$$

When the front moves from $r$ to $r+dr$, with $dr<0$, the volume converted is $-4\pi r^2dr$. The amount consumed equals the inflow:

$$-4\pi r^2n\frac{dr}{dt}=4\pi DC\,\frac{rR}{R-r}.$$

Division by $4\pi r^2n$ gives

$$-\frac{dr}{dt}=\frac{KR}{r(R-r)}.$$

For a thin shell $r\approx R$, and the right side becomes $K/(R-r)=K/y$. The planar and spherical laws therefore share the same $K$ and the same early growth. Near the centre the speed grows as $1/r$. The time remains finite, because $dt$ is proportional to $r(R-r)\,dr$.

## Part (c): the two completion times

*Integrate the equation of motion. Show that Jander's formula overestimates the time of complete conversion by a factor of three, and find how the overestimate depends on conversion.*

**Answer.** Separate the variables and integrate from $r'=R$ at time zero to $r'=r$ at time $t_S(s)$. The minus sign exchanges the limits:

$$t_S(s)=\frac1{KR}\int_r^R r'(R-r')\,dr'
=\frac{R^2}{K}\int_s^1(s'-s'^2)\,ds'.$$

The integral is

$$\left[\frac{s'^2}{2}-\frac{s'^3}{3}\right]_s^1
=\frac16-\frac{s^2}{2}+\frac{s^3}{3}
=\frac{1-3s^2+2s^3}{6}.$$

The numerator has a double zero at $s=1$. Indeed,

$$(1-s)^2(1+2s)=(1-2s+s^2)(1+2s)=1-3s^2+2s^3,$$

and therefore

$$t_S(s)=\frac{R^2}{6K}(1-s)^2(1+2s).$$

To express this by conversion, multiply $t_S=(R^2/K)(1/6-s^2/2+s^3/3)$ by $2K/R^2$ and use $s^3=1-\alpha$:

$$\frac{2Kt}{R^2}=\frac13-(1-\alpha)^{2/3}+\frac23(1-\alpha)
=1-\frac{2\alpha}{3}-(1-\alpha)^{2/3}.$$

This is the Ginstling–Brounshtein law. At completion $s=0$, so

$$t_S=\frac{R^2}{6K},\qquad \frac{t_J}{t_S}=\frac{R^2/(2K)}{R^2/(6K)}=3 .$$

The factor is exact within the stated model, with the same $K$ in both laws. At an earlier stage Jander's time is $t_J(s)=R^2(1-s)^2/(2K)$, and the ratio at equal conversion is

$$\frac{t_J(s)}{t_S(s)}=\frac{3}{1+2s}.$$

It starts at one for a thin shell and rises steadily to three as the core vanishes.

## Part (d): the origin of the factor, and fitted constants

*Explain the factor physically. What conversion does Jander's formula give at the true completion time? What happens if its constant is fitted to a measured point instead of being taken from planar growth?*

**Answer.** Compare the shell with a flat layer of the same thickness and of fixed area $4\pi R^2$. Two effects compete.

1. The front has area $4\pi r^2$, so an advance $|dr|$ consumes less material, by the factor $s^2$.
2. The diffusion paths converge on a smaller area. The shell's resistance $C/I=(R-r)/(4\pi DrR)$ is greater than the flat layer's $(R-r)/(4\pi DR^2)$ by the factor $1/s$.

The time for the advance is amount times resistance divided by $C$. It is therefore smaller in the sphere by $s^2\cdot(1/s)=s$. The planar time spent at each $s$ is weighted by $1-s$, so the ratio of total times is the weighted mean

$$\frac{t_S}{t_J}=\frac{\int_0^1s(1-s)\,ds}{\int_0^1(1-s)\,ds}
=\frac{1/6}{1/2}=\frac13.$$

The convergence of the paths slows the supply, but the loss of material to be converted outweighs it.

At $t=R^2/(6K)$ the planar law gives $y^2=R^2/3$. Jander's conversion is then

$$\alpha=1-\left(1-\frac1{\sqrt3}\right)^3=0.925 .$$

Thus a factor of three in completion time corresponds to an error of only 7.5 percentage points in conversion at that moment.

Now suppose that Jander's constant $K_J$ is fitted to one point on the spherical curve, at front position $s$. Equality of the times requires

$$\frac{R^2(1-s)^2}{2K_J}=\frac{R^2(1-s)^2(1+2s)}{6K},
\qquad K_J=\frac{3K}{1+2s}.$$

The fitted formula predicts completion at $R^2/(2K_J)$. Relative to the true time this is

$$\frac{R^2/(2K_J)}{R^2/(6K)}=\frac{3K}{K_J}=1+2s.$$

A fit at very small conversion recovers the factor three. A fit at half conversion, where $s=0.794$, gives 2.59. Its constant is 1.16 times the true $K$, which hides part of the error.

## Part (e): a finite front reaction

*Let the front consume the species at the rate $kc_i$ per unit area, where $c_i$ is the concentration there and all concentrations are now measured from the value at which the front reaction would be in equilibrium. Find the new factor.*

**Answer.** The concentration now falls partly across the shell and partly at the front, where $I=4\pi r^2kc_i$. Adding the two differences gives

$$C=I\left[\frac{1}{4\pi D}\left(\frac1r-\frac1R\right)+\frac1{4\pi r^2k}\right].$$

The balance at the front is $I\,dt=4\pi r^2n|dr|$. Define the linear rate constant $k_l=kC/n$. Then

$$dt=\frac{4\pi r^2n}{I}|dr|
=\left[\frac{r(R-r)}{KR}+\frac1{k_l}\right]|dr| .$$

Integration over the whole radius adds $R/k_l$ to the spherical completion time. For the flat layer the flux $j$ obeys $C=j(y/D+1/k)$, and $n\,dy=j\,dt$ gives

$$dt=\left(\frac yK+\frac1{k_l}\right)dy,\qquad
t=\frac{y^2}{2K}+\frac y{k_l}.$$

This is linear-parabolic growth, and at $y=R$ it contains the same addition $R/k_l$. Hence

$$\frac{t_J}{t_S}=\frac{R^2/(2K)+R/k_l}{R^2/(6K)+R/k_l}.$$

The factor falls from three towards one as the front reaction becomes the slower process. When the reaction alone sets the pace, the front moves at the constant speed $k_l$ in both geometries.

## Part (f): unequal volumes and storage in the shell

*Return to a fast front reaction. Find the factor first for a product-to-reactant volume ratio $Z\ne1$, and then, with $Z=1$, to first order in $\varepsilon=C/n$.*

**Answer: volume ratio.** Let $b$ be the outer radius. The product volume is $Z$ times the consumed volume, so $b^3-r^3=Z(R^3-r^3)$, or

$$b^3=ZR^3+(1-Z)r^3 .$$

Replacing $R$ by $b$ in the shell resistance of part (b) gives

$$t_S=\frac1K\int_0^R\left(r-\frac{r^2}{b}\right)dr .$$

From the equation for $b^3$, $r^2dr=b^2db/(1-Z)$. As $r$ goes from zero to $R$, $b$ goes from $Z^{1/3}R$ to $R$. The second term is

$$\int_0^R\frac{r^2}{b}dr=\frac1{1-Z}\int_{Z^{1/3}R}^{R}b\,db
=\frac{R^2}{2}\frac{Z^{2/3}-1}{Z-1},$$

and subtraction from $R^2/2$ leaves

$$t_S=\frac{R^2}{2K}\frac{Z-Z^{2/3}}{Z-1}.$$

A flat layer that has consumed a depth $y$ is $Zy$ thick. Hence $dy/dt=K/(Zy)$, and the planar time to $y=R$ is $ZR^2/(2K)$. The factor becomes

$$\frac{t_J}{t_S}=\frac{Z(Z-1)}{Z-Z^{2/3}}.$$

For $Z=1+\delta$, use $Z^{2/3}=1+2\delta/3-\delta^2/9+\dots$. The denominator is $(\delta/3)(1+\delta/3)$ to second order, so the factor is $3(1+2\delta/3)$ to first order. It returns to three at equal volumes.

**Answer: storage.** Measure lengths in $R$, concentration in $C$, and time by $\tau=Kt/R^2$. For the sphere, $u=\rho c$ obeys $\varepsilon\,\partial u/\partial\tau=\partial^2u/\partial\rho^2$, with $u=0$ at $\rho=s$ and $u=1$ at $\rho=1$. Write $L=1-s$. Steady diffusion gives $u_0=(\rho-s)/L$ and $ds/d\tau=-1/(sL)$. Differentiating $u_0$ through its dependence on $s$,

$$\frac{\partial u_0}{\partial\tau}
=-\frac{1-\rho}{L^2}\frac{ds}{d\tau}=\frac{1-\rho}{sL^3}.$$

The first correction $\varepsilon u_1$ satisfies $u_1''=(1-\rho)/(sL^3)$ and vanishes at both ends. With $x=1-\rho$,

$$u_1=\frac{x^3-L^2x}{6sL^3},\qquad
\left.\frac{\partial u_1}{\partial\rho}\right|_{\rho=s}=-\frac1{3sL}.$$

Since $u=0$ at the front, the concentration gradient there is $(\partial u/\partial\rho)/s$, and

$$-\frac{ds}{d\tau}=\frac1{sL}\left(1-\frac{\varepsilon}{3s}\right),\qquad
d\tau\simeq-\left(sL+\frac{\varepsilon L}{3}\right)ds .$$

The added time is $(\varepsilon/3)\int_0^1(1-s)\,ds=\varepsilon/6$, a relative increase $\varepsilon$ over $1/6$. Near the centre $s$ changes in a time of order $s^2$, so successive corrections differ by a factor of order $\varepsilon/s^2$, and the expansion fails for $s$ comparable with $\sqrt\varepsilon$. The front spends a time of order $\varepsilon$ there, while the relative correction $\varepsilon/(3s)$ has grown only to order $\sqrt\varepsilon$. This region therefore alters the completion time only at order $\varepsilon^{3/2}$, beyond the first order.

For the flat layer, let $X$ be depth. Then $c_0=1-X/y$ and $dy/d\tau=1/y$, so $c_1''=X/y^3$. The solution that vanishes at both faces is $c_1=(X^3-y^2X)/(6y^3)$, whose slope at the front is $1/(3y)$. This lowers the speed to $(1-\varepsilon/3)/y$ and raises the time by the relative amount $\varepsilon/3$. To first order,

$$\frac{t_J}{t_S}=3\,\frac{1+\varepsilon/3}{1+\varepsilon}\simeq3\left(1-\frac{2\varepsilon}{3}\right).$$

## Part (g): a numerical case

*Take an SnO particle with $R=500$ nm that oxidizes to SnO$_2$ at 800 K, with the chosen value $K=10^4\ \mathrm{nm^2/h}$. Compare the two laws and estimate the effects of the neglected processes.*

**Answer.** The time scale is $R^2/K=250000/10000=25$ h. For equal volumes,

$$t_S=\frac{25}{6}=4.17\ \mathrm{h}\ (250\ \mathrm{min}),\qquad
t_J=\frac{25}{2}=12.5\ \mathrm{h}\ (750\ \mathrm{min}).$$

At intermediate conversions the formulas of part (c) give:

| $\alpha$ | $r$ (nm) | $t_S$ (h) | $t_J$ (h) | ratio |
|---|---|---|---|---|
| 0.10 | 483 | 0.0145 | 0.0149 | 1.02 |
| 0.50 | 397 | 0.459 | 0.532 | 1.16 |
| 0.90 | 232 | 2.31 | 3.59 | 1.56 |
| 0.99 | 108 | 3.67 | 7.69 | 2.10 |

The last one per cent takes 0.50 h in the spherical law but 4.81 h in Jander's. The remaining times are $(R^2/K)(s^2/2-s^3/3)$ and $(R^2/K)(s-s^2/2)$ respectively. For a small core the first is quadratic in $s$ and the second linear, so most of the discrepancy arises at the end.

SnO nearly meets the equal-volume condition because its rough density, 6.5 g/cm³, and that of SnO$_2$, 7.0 g/cm³, give molar volumes of 20.7 and 21.5 cm³/mol. Their ratio is $Z=1.04$, which moves the factor to 3.08. The last digits depend on the densities: room-temperature crystallographic volumes of 21.1 and 21.5 cm³/mol give $Z=1.02$ and a factor of 3.04, so the shift is known only to be a few per cent at most. The value of $K$ was chosen to give conversion over hours. It is not a measured constant of tin oxide, and a real particle may take a very different time. The example also assumes that oxygen moves inward through a compact shell. Growth by outward diffusion of tin would need a different model.

SnO can also disproportionate when heated, by $2\,\mathrm{SnO}\to\mathrm{Sn}+\mathrm{SnO_2}$. Full oxidation still requires one added oxygen atom per tin atom. If the core splits completely into a compact mixture before the shell grows, a rough density of 6.8 g/cm³ for liquid tin gives 19.5 cm³ per mole of tin. Then $Z=1.104$ and the factor is about 3.21 (3.19 to 3.22 if the tin density is changed by 0.1 g/cm³), with the initial radius and $K$ of the split core used in both laws.

The other effects are estimated one at a time, with $Z=1$ and illustrative parameters:

- For $k_l=2000$ nm/h, the front reaction adds $500/2000=0.25$ h to both times. The factor is $12.75/4.42=2.89$.
- For $C/n=0.01$, storage lengthens the spherical time by about 1 % to first order and gives a factor of 2.98.
- A radius larger by 20 % multiplies both times by $1.2^2=1.44$. In a powder, the largest particles therefore finish last if $K$ is the same for all.
- If $K$ is proportional to $\exp(-E/k_BT)$ with $E=1.5$ eV, a rise from 800 to 810 K multiplies it by 1.31. Both times shorten by this factor and their ratio stays at three.

Among these estimates, disproportionation and the front reaction move the factor most, by 7 % and 4 % of its ideal value. The chosen changes in particle size and temperature alter the absolute times more strongly. A diffusivity that depends only on the local concentration $c$ leaves both laws unchanged in the steady limit, with $DC$ replaced by $\int_0^C D\,dc$ in $K$. Cracks, and fast paths along grain boundaries that change as the shell grows, lie outside the model. If they control the supply, neither completion time can be relied on.
